# Divalent State Stabilisation and the Strength of the E=E Double Bond: a program that tests the result

```python
"""
Result under test, for a tetravalent centre E:
    D(E=E) = D_sigma + D_pi - 2*DSSE + 2*delta
DSSE    = D(H3E-H) - D(H2E-H), divalent state stabilisation energy
D_sigma = energy of E2H6 -> 2 EH3
D_pi    = D(E2H5-H) - D(E2H4-H), thermochemical pi-bond energy
delta   = D(H3E-H) - D(E2H5-H), non-transferability of the E-H bond
The model has two active orbitals per E: n (s-rich) and p, split by gap.
U is on-site repulsion, J exchange, U-2J inter-orbital repulsion.
Two further E-H bonds on each E are spectators. All energies are in eV.
"""
from functools import lru_cache
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import sparse
from scipy.constants import N_A, e as electron_charge

U, J, GAP = 4.0, 0.4, 2.0
T_H, T_SIGMA, T_PI = 2.8, 2.5, 1.8


def one_spin_generators(norb, nelec):
    """Matrices of c_p^dagger c_q for one spin direction."""
    strings = list(combinations(range(norb), nelec))
    index = {s: i for i, s in enumerate(strings)}
    result = {}
    for p in range(norb):
        for q in range(norb):
            matrix = np.zeros((len(strings), len(strings)))
            for s in strings:
                if q not in s:
                    continue
                rest = [x for x in s if x != q]
                if p in rest:
                    continue
                new = tuple(sorted(rest + [p]))
                sign = (-1) ** (s.index(q) + new.index(p))
                matrix[index[new], index[s]] = sign
            result[p, q] = sparse.csr_matrix(matrix)
    return result


@lru_cache(maxsize=None)
def generators(norb, n_up, n_down):
    """Spin-summed generators in the product space of both spins."""
    up = one_spin_generators(norb, n_up)
    down = one_spin_generators(norb, n_down)
    id_up = sparse.identity(up[0, 0].shape[0], format="csr")
    id_down = sparse.identity(down[0, 0].shape[0], format="csr")
    return {key: (sparse.kron(up[key], id_down)
                  + sparse.kron(id_up, down[key])).tocsr() for key in up}


def spectrum(n_centres, n_hydrogen, links, gap, u, j, spins=None):
    """All eigenvalues in one spin-projection sector."""
    norb = 2 * n_centres + n_hydrogen
    if spins is None:
        spins = ((norb + 1) // 2, norb // 2)
    h = np.zeros((norb, norb))
    repulsion = {}
    for k in range(n_centres):
        a, b = 2 * k, 2 * k + 1
        centre_level = -(3 * u - 5 * j) / 2
        h[a, a] = centre_level - gap / 2
        h[b, b] = centre_level + gap / 2
        repulsion[a, a, b, b] = repulsion[b, b, a, a] = u - 2 * j
        for first in ((a, b), (b, a)):
            for second in ((a, b), (b, a)):
                repulsion[first + second] = j
    for k in range(2 * n_centres, norb):
        h[k, k] = -u / 2
    for k in range(norb):
        repulsion[k, k, k, k] = u
    for left, right, hopping in links:
        h -= hopping * (np.outer(left, right) + np.outer(right, left))
    gen = generators(norb, *spins)
    matrix = sparse.csr_matrix(gen[0, 0].shape)
    for p in range(norb):
        for q in range(norb):
            if h[p, q] != 0:
                matrix = matrix + h[p, q] * gen[p, q]
    for (p, q, r, s), value in repulsion.items():
        term = gen[p, q] @ gen[r, s]
        if q == r:
            term = term - gen[p, s]
        matrix = matrix + 0.5 * value * term
    return np.linalg.eigvalsh(matrix.toarray())


def species_energies(gap, u=U, j=J, stiffness=1.0):
    """Ground-state energies of all molecules in the cycle."""
    th, ts, tp = (stiffness * t for t in (T_H, T_SIGMA, T_PI))

    def unit(norb, k):
        return np.eye(norb)[k]

    def hybrid(norb, centre, sign):
        return (unit(norb, 2 * centre)
                + sign * unit(norb, 2 * centre + 1)) / np.sqrt(2)

    eh3 = [(hybrid(3, 0, 1), unit(3, 2), th)]
    eh4 = [(hybrid(4, 0, 1), unit(4, 2), th),
           (hybrid(4, 0, -1), unit(4, 3), th)]
    e2h4 = [(unit(4, 0), unit(4, 2), ts), (unit(4, 1), unit(4, 3), tp)]
    e2h5 = [(hybrid(5, 0, 1), hybrid(5, 1, 1), ts),
            (hybrid(5, 0, -1), unit(5, 4), th)]
    e2h6 = [(hybrid(6, 0, 1), hybrid(6, 1, 1), ts),
            (hybrid(6, 0, -1), unit(6, 4), th),
            (hybrid(6, 1, -1), unit(6, 5), th)]
    layouts = {"H": (0, 1, []), "EH2": (1, 0, []), "EH3": (1, 1, eh3),
               "EH4": (1, 2, eh4), "E2H4": (2, 0, e2h4),
               "E2H5": (2, 1, e2h5), "E2H6": (2, 2, e2h6)}
    return {name: spectrum(*layout, gap, u, j)[0]
            for name, layout in layouts.items()}


def bond_energies(en):
    """Every quantity from its defining reaction."""
    d = {"D1": en["EH3"] + en["H"] - en["EH4"],
         "D2": en["EH2"] + en["H"] - en["EH3"],
         "D1p": en["E2H5"] + en["H"] - en["E2H6"],
         "Dbeta": en["E2H4"] + en["H"] - en["E2H5"],
         "Dsigma": 2 * en["EH3"] - en["E2H6"],
         "DEE": 2 * en["EH2"] - en["E2H4"]}
    d["DSSE"] = d["D1"] - d["D2"]
    d["Dpi"] = d["D1p"] - d["Dbeta"]
    d["delta"] = d["D1"] - d["D1p"]
    return d


# Solve for the cycle coefficients using stoichiometry alone.
names = ["H", "EH2", "EH3", "EH4", "E2H4", "E2H5", "E2H6"]
unit_species = {name: sp.eye(7)[:, i] for i, name in enumerate(names)}
reactions = bond_energies(unit_species)
basis = sp.Matrix.hstack(*[reactions[k]
                           for k in ("Dsigma", "Dpi", "DSSE", "delta")])
target = reactions["DEE"]
assert basis.rank() == 4
coefficients = (basis.T * basis).inv() * basis.T * target
assert basis * coefficients == target
assert list(coefficients) == [1, 1, -2, 2]
without_delta = basis[:, :3]
assert without_delta.row_join(target).rank() > without_delta.rank()

# At zero repulsion the many-electron solver must give orbital sums.
free = bond_energies(species_energies(GAP, u=0.0, j=0.0))
half = GAP / 2
dsse_orbital = (2 * half - 4 * np.hypot(T_H, half)
                + 2 * np.hypot(2 * T_H, half))
dee_orbital = 2 * (T_SIGMA + T_PI) - 4 * half
assert abs(free["DSSE"] - dsse_orbital) < 1e-9
assert abs(free["DEE"] - dee_orbital) < 1e-9


def singlet_triplet_gap(gap, j):
    """E(triplet) - E(singlet) of EH2 by diagonalization."""
    triplet = spectrum(1, 0, [], gap, U, j, spins=(2, 0))[0]
    levels = spectrum(1, 0, [], gap, U, j, spins=(1, 1))
    partner = np.argmin(abs(levels - triplet))
    assert abs(levels[partner] - triplet) < 1e-9
    return triplet - np.delete(levels, partner)[0]


for test_gap, test_j in ((0.5, 0.4), (2.0, 0.4), (2.0, 1.0), (3.0, 0.7)):
    formula = np.hypot(test_gap, test_j) - 3 * test_j
    assert abs(singlet_triplet_gap(test_gap, test_j) - formula) < 1e-9

# Worked example and gap scan.
scan_gaps = (0.5, 1.5, 2.0, 2.5)
scan = {g: bond_energies(species_energies(g)) for g in scan_gaps}
main = scan[GAP]
assert main["DSSE"] > 0 and main["DEE"] > 0
assert abs(main["delta"]) < 0.25 * main["DSSE"]
assert scan[1.5]["DSSE"] < scan[2.0]["DSSE"] < scan[2.5]["DSSE"]
assert scan[1.5]["DEE"] > scan[2.0]["DEE"] > scan[2.5]["DEE"]


def trend_slope(stiffness):
    """Change in D(E=E) per change in DSSE as the gap increases."""
    low = bond_energies(species_energies(1.5, stiffness=stiffness))
    high = bond_energies(species_energies(2.0, stiffness=stiffness))
    return (high["DEE"] - low["DEE"]) / (high["DSSE"] - low["DSSE"])


slopes = {factor: trend_slope(factor) for factor in (1, 20, 40)}
assert abs(slopes[20] + 2) < 0.1
assert abs(slopes[40] + 2) < 0.6 * abs(slopes[20] + 2)

print(f"Repulsion U = {U:.1f} eV; exchange J = {J:.1f} eV")
print(f"Main n-p gap = {GAP:.1f} eV")
print(f"Hopping E-H = {T_H:.1f} eV")
print(f"Hopping E-E sigma = {T_SIGMA:.1f} eV; pi = {T_PI:.1f} eV")
print("Cycle coefficients (Dsigma, Dpi, DSSE, delta) =",
      [int(c) for c in coefficients], "(no unit)")
labels = {"D1": "First bond D(H3E-H)", "D2": "Second bond D(H2E-H)",
          "DSSE": "DSSE", "D1p": "D(E2H5-H)",
          "Dbeta": "D(E2H4-H)", "Dsigma": "D_sigma",
          "Dpi": "D_pi", "delta": "delta", "DEE": "Direct D(E=E)"}
for key, label in labels.items():
    print(f"{label} = {main[key]:.4f} eV")
reference = main["Dsigma"] + main["Dpi"]
print(f"D_sigma + D_pi = {reference:.4f} eV")
print(f"Lowering 2*DSSE = {2 * main['DSSE']:.4f} eV")
print(f"Estimate without delta = {reference - 2 * main['DSSE']:.4f} eV")
print(f"Correction 2*delta = {2 * main['delta']:.4f} eV")
st_gap = singlet_triplet_gap(GAP, J)
print(f"EH2 triplet minus singlet G = {st_gap:.4f} eV")
print(f"DSSE referred to triplet EH2 = {main['DSSE'] - st_gap:.4f} eV")
print(f"Spin-crossing gap sqrt(8)*J = {np.sqrt(8) * J:.4f} eV")
to_kj = electron_charge * N_A / 1000
print(f"DSSE converted = {main['DSSE'] * to_kj:.1f} kJ/mol")
print(f"D(E=E) converted = {main['DEE'] * to_kj:.1f} kJ/mol")
print("Scan, all in eV: gap, G, DSSE, D_sigma, D_pi, delta, D(E=E)")
for g, row in scan.items():
    values = [g, singlet_triplet_gap(g, J)] + [
        row[k] for k in ("DSSE", "Dsigma", "Dpi", "delta", "DEE")]
    print("  " + "  ".join(f"{v:.4f}" for v in values))
print("Slope dD(E=E)/dDSSE between gaps 1.5 and 2.0 eV:")
for factor, slope in slopes.items():
    print(f"  all hoppings times {factor}: {slope:.4f} (no unit)")
print("PASS")
```

Printed output:

```
Repulsion U = 4.0 eV; exchange J = 0.4 eV
Main n-p gap = 2.0 eV
Hopping E-H = 2.8 eV
Hopping E-E sigma = 2.5 eV; pi = 1.8 eV
Cycle coefficients (Dsigma, Dpi, DSSE, delta) = [1, 1, -2, 2] (no unit)
First bond D(H3E-H) = 3.9287 eV
Second bond D(H2E-H) = 3.1703 eV
DSSE = 0.7584 eV
D(E2H5-H) = 3.9157 eV
D(E2H4-H) = 2.0697 eV
D_sigma = 3.3745 eV
D_pi = 1.8460 eV
delta = 0.0130 eV
Direct D(E=E) = 3.7297 eV
D_sigma + D_pi = 5.2205 eV
Lowering 2*DSSE = 1.5168 eV
Estimate without delta = 3.7037 eV
Correction 2*delta = 0.0260 eV
EH2 triplet minus singlet G = 0.8396 eV
DSSE referred to triplet EH2 = -0.0812 eV
Spin-crossing gap sqrt(8)*J = 1.1314 eV
DSSE converted = 73.2 kJ/mol
D(E=E) converted = 359.9 kJ/mol
Scan, all in eV: gap, G, DSSE, D_sigma, D_pi, delta, D(E=E)
  0.5000  -0.5597  0.2168  3.4881  2.3513  -0.0001  5.4055
  1.5000  0.3524  0.4171  3.4336  2.0939  0.0045  4.7023
  2.0000  0.8396  0.7584  3.3745  1.8460  0.0130  3.7297
  2.5000  1.3318  1.0479  3.2851  1.4977  0.0309  2.7487
Slope dD(E=E)/dDSSE between gaps 1.5 and 2.0 eV:
  all hoppings times 1: -2.8494 (no unit)
  all hoppings times 20: -2.0479 (no unit)
  all hoppings times 40: -2.0240 (no unit)
PASS
```
